# Sky View Factor of a Tilted Surface and Its Radiative Cooling: a program that tests the result

```python
# Result under test: a flat panel tilted by b from horizontal, above unbounded
# level ground with a free horizon, has sky view factor F(b) = (1 + cos b)/2.
# Symbols: n = panel normal, z = vertical, s = unit direction of view,
# theta = zenith angle of s, mu = s.n (clipped at zero behind the panel).
# F = (1/pi) * integral of mu over directions above the horizon.
# Heat balance of a grey diffuse panel (emissivity eps) over black ground:
# q = eps*sigma*(T^4 - F*Tsky^4 - (1-F)*Tground^4), in W/m^2.
import numpy as np
from scipy.constants import sigma, h, c, k
from scipy.integrate import quad
from scipy.special import expn

HALF_PI = np.pi / 2


def view_formula(b):
    return (1 + np.cos(b)) / 2


def integrate_directions(b, func, lo=0.0, hi=HALF_PI, n=800):
    """Midpoint integral of func(theta, mu) over solid angle, lo<theta<hi."""
    dt, dp = (hi - lo) / n, 2 * np.pi / n
    theta = (lo + (np.arange(n) + 0.5) * dt)[:, None]
    psi = ((np.arange(n) + 0.5) * dp)[None, :]
    mu = np.sin(b) * np.sin(theta) * np.cos(psi) + np.cos(b) * np.cos(theta)
    mu = np.maximum(mu, 0.0)
    return float(np.sum(func(theta, mu) * np.sin(theta)) * dt * dp)


def view_numeric(b, skyline=0.0):
    return integrate_directions(b, lambda t, m: m, 0, HALF_PI - skyline) / np.pi


def ground_area_factor(b, height, radius=np.inf, n=800):
    """Area integral of cos1*cos2/(pi r^2) over a ground disc below the panel."""
    umax = np.arctan(radius / height)
    du, dp = umax / n, 2 * np.pi / n
    u = ((np.arange(n) + 0.5) * du)[:, None]
    psi = ((np.arange(n) + 0.5) * dp)[None, :]
    rho = height * np.tan(u)
    r = np.sqrt(rho**2 + height**2)
    cos1 = (np.sin(b) * rho * np.cos(psi) - np.cos(b) * height) / r
    cos2 = height / r
    kernel = np.maximum(cos1, 0) * cos2 / (np.pi * r**2)
    return float(np.sum(kernel * rho * height / np.cos(u)**2) * du * dp)


def projected_sky_fraction(b, n=1500):
    """Project the visible sky part of the unit sphere onto the panel plane."""
    g = -1 + (np.arange(n) + 0.5) * 2 / n
    upslope, across = np.meshgrid(g, g, indexing="ij")
    r2 = upslope**2 + across**2
    normal_part = np.sqrt(np.maximum(1 - r2, 0))
    vertical = np.cos(b) * normal_part + np.sin(b) * upslope
    return float(np.sum((r2 < 1) & (vertical > 0)) * (2 / n)**2 / np.pi)


# ---- geometry tests over the whole range of tilt
tilts = np.radians([0, 20, 30, 60, 90, 120, 150, 180])
numeric = np.array([view_numeric(b) for b in tilts])
err_def = np.max(np.abs(numeric - view_formula(tilts)))
err_ground = max(abs(ground_area_factor(b, 2.0) - (1 - np.cos(b)) / 2)
                 for b in tilts)
err_proj = max(abs(projected_sky_fraction(b) - view_formula(b)) for b in tilts)
assert err_def < 2e-5 and err_ground < 2e-5
assert err_proj < 2e-3      # pixel counting along a curved edge

err_solid = 0.0
err_sum = err_diff = 0.0
for b, f_front in zip(tilts, numeric):
    frac = integrate_directions(b, lambda t, m: m > 0) / (2 * np.pi)
    err_solid = max(err_solid, abs(frac - (1 - b / np.pi)))
    f_back = view_numeric(np.pi - b)
    err_sum = max(err_sum, abs(f_front + f_back - 1))
    err_diff = max(err_diff, abs(f_front - f_back - np.cos(b)))
assert err_solid < 3e-3     # step-function integrand on a finite grid
assert err_sum < 4e-5 and err_diff < 4e-5

# ---- coordinates about the tilt axis and limits of the lune
rng = np.random.default_rng(1)
s = rng.normal(size=(20000, 3))
s /= np.linalg.norm(s, axis=1)[:, None]
for b in tilts[1:-1]:
    normal = np.array([np.sin(b), 0, np.cos(b)])
    slope = np.array([-np.cos(b), 0, np.sin(b)])
    alpha = np.arccos(s[:, 1])
    phi = np.arctan2(s @ slope, s @ normal)
    assert np.allclose(s @ normal, np.sin(alpha) * np.cos(phi), atol=1e-10)
    assert np.allclose(s[:, 2], np.sin(alpha) * np.cos(phi - b), atol=1e-10)
    visible = (s @ normal > 0) & (s[:, 2] > 0)
    assert np.array_equal(visible, (phi > b - HALF_PI) & (phi < HALF_PI))
polar_integral = quad(lambda a: np.sin(a)**2, 0, np.pi)[0]
assert abs(polar_integral - HALF_PI) < 1e-10

# ---- worked example: night-cooling roof panel, rough typical values
b0 = np.radians(30.0)
T, eps = 300.0, 0.95
lam1, lam2, tau = 8e-6, 13e-6, 0.2
x_lo, x_hi = h * c / (lam2 * k * T), h * c / (lam1 * k * T)
window = 15 / np.pi**4 * quad(lambda x: x**3 / np.expm1(x), x_lo, x_hi)[0]
sky_emissivity = 1 - window * 2 * expn(3, tau)
Tsky = T * sky_emissivity**0.25
black = sigma * T**4


def cooling(F, Tground=T):
    return eps * sigma * (T**4 - F * Tsky**4 - (1 - F) * Tground**4)


def cooling_anisotropic(b):
    """Sky radiance rises towards the horizon as the window path lengthens."""
    trans = integrate_directions(
        b, lambda t, m: m * np.exp(-tau / np.cos(t))) / np.pi
    return eps * black * window * trans


# Heat balance against a direct sum of incoming radiance, warm ground
T_warm = T + 5.0
for b in tilts:
    incoming = integrate_directions(
        b, lambda t, m: m * np.where(t < HALF_PI, Tsky**4, T_warm**4),
        0, np.pi) * sigma / np.pi
    assert abs(eps * (black - incoming) - cooling(view_formula(b), T_warm)) < 0.02
assert abs(cooling_anisotropic(0.0) - cooling(1.0)) < 0.01

F0 = view_formula(b0)
q0 = cooling(F0)

# ---- effects left out of the simple model
skyline = np.radians(10.0)
high = np.radians(40.0)     # panel sees all sky above this skyline
assert abs(view_numeric(b0, high) - np.cos(b0) * np.cos(high)**2) < 2e-5
F_skyline = view_numeric(b0, skyline)
dq_skyline = cooling(F_skyline) - q0
dq_warm = cooling(F0, T_warm) - q0
ground_eps = 0.95
dq_reflect = eps * (1 - F0) * (1 - ground_eps) * sigma * (T**4 - Tsky**4)
index = 1.5


def fresnel_emissivity(mu):
    root = np.sqrt(index**2 - 1 + mu**2)
    rs = ((mu - root) / (mu + root))**2
    rp = ((index**2 * mu - root) / (index**2 * mu + root))**2
    return 1 - (rs + rp) / 2


def emission(t, m):
    return m * fresnel_emissivity(m)


share_fresnel = (integrate_directions(b0, emission)
                 / integrate_directions(b0, emission, 0, np.pi))
h_conv, subcool = 5.0, 5.0
conv_gain = h_conv * subcool
emission_drop = eps * sigma * (T**4 - (T - subcool)**4)
height, radius = 2.0, 20.0
near_share = ground_area_factor(b0, height, radius) / (1 - F0)

print(f"Largest error of F, direction integral: {err_def:.1e}")
print(f"Largest error of 1-F, ground area integral: {err_ground:.1e}")
print(f"Largest error of F, projected area count: {err_proj:.1e}")
print(f"Largest error of F(b)+F(180-b)=1: {err_sum:.1e}")
print(f"Largest error of F(b)-F(180-b)=cos b: {err_diff:.1e}")
print(f"Largest error of solid-angle fraction 1-b/pi: {err_solid:.1e}")
print(f"Panel tilt: {np.degrees(b0):.0f} deg; emissivity: {eps:.2f}")
print(f"Panel, air and ground temperature: {T:.0f} K")
print(f"Window: {lam1*1e6:.0f} to {lam2*1e6:.0f} um; zenith depth: {tau:.1f}")
print(f"Blackbody fraction in window: {window:.4f}")
print(f"Hemispherical sky emissivity: {sky_emissivity:.4f}")
print(f"Equivalent isotropic sky temperature: {Tsky:.2f} K")
print(f"Blackbody flux at panel temperature: {black:.2f} W/m^2")
print(f"Blackbody flux at sky temperature: {sigma*Tsky**4:.2f} W/m^2")
print(f"Example: F = {F0:.5f}, ground factor = {1-F0:.5f}")
print(f"Example: net cooling = {q0:.2f} W/m^2")
print("tilt deg | F integral | F formula | solid-angle fraction |"
      " q isotropic W/m^2 | q anisotropic W/m^2")
for deg in (0, 30, 60, 90):
    b = np.radians(deg)
    F = view_formula(b)
    qa = cooling_anisotropic(b)
    if deg > 0:
        assert qa < cooling(F)
    print(f"{deg:3d} | {view_numeric(b):.5f} | {F:.5f} | {1-b/np.pi:.5f} |"
          f" {cooling(F):.2f} | {qa:.2f}")
dq_aniso = cooling_anisotropic(b0) - q0
print("Changes of net cooling for the example panel:")
print(f"Anisotropic sky: {dq_aniso:+.2f} W/m^2 ({100*dq_aniso/q0:+.1f} %)")
print(f"Skyline {np.degrees(skyline):.0f} deg high, at {T:.0f} K: "
      f"F = {F_skyline:.5f}, {dq_skyline:+.2f} W/m^2")
print(f"Ground {T_warm-T:.0f} K warmer: {dq_warm:+.2f} W/m^2")
print(f"Ground emissivity {ground_eps:.2f}: {dq_reflect:+.2f} W/m^2")
print(f"Smooth coating, index {index:.1f}: sky share of emission "
      f"{share_fresnel:.5f}")
print(f"Panel {subcool:.0f} K below air, h = {h_conv:.0f} W/(m^2 K): "
      f"convective gain {conv_gain:.1f} W/m^2")
print(f"Same panel: emission lower by {emission_drop:.2f} W/m^2")
print(f"Panel {height:.0f} m high: share of ground factor from within "
      f"{radius:.0f} m: {near_share:.3f}")
print("OK")
```

Output:

```
Largest error of F, direction integral: 1.3e-06
Largest error of 1-F, ground area integral: 1.3e-06
Largest error of F, projected area count: 2.0e-05
Largest error of F(b)+F(180-b)=1: 2.6e-06
Largest error of F(b)-F(180-b)=cos b: 6.4e-07
Largest error of solid-angle fraction 1-b/pi: 1.1e-05
Panel tilt: 30 deg; emissivity: 0.95
Panel, air and ground temperature: 300 K
Window: 8 to 13 um; zenith depth: 0.2
Blackbody fraction in window: 0.3222
Hemispherical sky emissivity: 0.7732
Equivalent isotropic sky temperature: 281.32 K
Blackbody flux at panel temperature: 459.30 W/m^2
Blackbody flux at sky temperature: 355.15 W/m^2
Example: F = 0.93301, ground factor = 0.06699
Example: net cooling = 92.32 W/m^2
tilt deg | F integral | F formula | solid-angle fraction | q isotropic W/m^2 | q anisotropic W/m^2
  0 | 1.00000 | 1.00000 | 1.00000 | 98.94 | 98.94
 30 | 0.93301 | 0.93301 | 0.83333 | 92.32 | 87.87
 60 | 0.75000 | 0.75000 | 0.66667 | 74.21 | 63.93
 90 | 0.50000 | 0.50000 | 0.50000 | 49.47 | 36.83
Changes of net cooling for the example panel:
Anisotropic sky: -4.44 W/m^2 (-4.8 %)
Skyline 10 deg high, at 300 K: F = 0.86412, -6.82 W/m^2
Ground 5 K warmer: -2.00 W/m^2
Ground emissivity 0.95: +0.33 W/m^2
Smooth coating, index 1.5: sky share of emission 0.94596
Panel 5 K below air, h = 5 W/(m^2 K): convective gain 25.0 W/m^2
Same panel: emission lower by 28.37 W/m^2
Panel 2 m high: share of ground factor from within 20 m: 0.590
OK
```
